Student: Two gapped graphene bilayers, one holding electrons and the other holes, lie d = 3 nm apart in hBN. Each has density n = 10¹⁰ cm⁻². I double n, d or the hole mass, one at a time. What happens to the pairs and to the highest possible superfluid temperature?

Lecturer: Take a clean model with parabolic bands, one spin-valley flavour per layer and unscreened Coulomb forces. Its assumed masses are mₑ = mₕ = 0.04 free-electron masses, and its assumed uniform dielectric constant is κ = 4. At zero temperature, without unpaired carriers,

Δ(k) = Σ v₁₂(k−k′) Δ(k′)/(2E(k′)), E = √(ξ² + Δ²),
2ξ = ħ²k²/(2mᵣ) + e²nd/(ε₀κ) − X − μ.

The sum over k′ is per unit area, and v₁₂(q) = e² exp(−qd)/(2ε₀κq) is the strength of the attraction. mᵣ is the reduced mass, X the intralayer exchange of both layers, and μ the pair chemical potential counted from the band edges.

Student: That is a BCS equation. Where is the exciton?

Lecturer: Set φ = Δ/(2E) and n_k = (1 − ξ/E)/2, the occupation. Then 2ξφ = (1 − 2n_k)Δ, with Δ = Σ v₁₂φ. As n → 0, n_k and X vanish. What remains is the Schrödinger equation of one interlayer pair, so μ = −E_b. To first order in n,

μ = −E_b + e²nd/(ε₀κ) + exchange terms linear in n.

These exchange terms come from X and from the blocking factor 1 − 2n_k.

Student: And the temperature?

Lecturer: With M = mₑ + mₕ and superfluid pair density n_s, the phase stiffness is J = ħ²n_s/M. A vortex in a region of radius R, with core radius a, costs πJ ln(R/a) and gains entropy 2k_B ln(R/a). Superfluidity therefore ends at k_BT = πħ²n_s(T)/(2M). Since n_s ≤ n, T cannot exceed T_max = πħ²n/(2Mk_B).

Student: Then doubling d weakens the pairs and must lower T_max.

Lecturer: It weakens them, but T_max contains n and M, not d. Stretch the pair wavefunction twofold: its potential energy halves and its kinetic energy quarters. By the variational principle, E_b then keeps more than half its value. The charging term e²nd/(ε₀κ) doubles.

Student: Doubling n?

Lecturer: T_max doubles, and so do the charging and exchange terms. E_b belongs to a single pair and stays put.

Student: A heavier hole binds better, so T_max should rise.

Lecturer: E_b rises, because kinetic energy falls for any given wavefunction. But M grows from 2mₑ to 3mₑ, so T_max drops to 2/3. Now calculate, solving the pair equation numerically:

Start: T_max = 1.74 K, E_b = 29.7 meV, charging term 1.36 meV.
n doubled: 3.47 K, 29.7 meV, 2.71 meV.
d doubled: 1.74 K, 20.8 meV, 2.71 meV.
Hole mass doubled: 1.16 K, 34.4 meV, 1.36 meV.

Student: So stronger binding can come with a lower ceiling.

Lecturer: Yes. Binding depends on mᵣ, the ceiling on M, and a heavier hole raises both masses.